# Six-band wurtzite Hamiltonian and its quasi-cubic relations, derived twice, part 1

(Sections cited here and not found follow in the second part.)

## First derivation: symmetry, rotation to [111] and twin average

**Result.** Near the top of the valence bands of a wurtzite crystal, three orbitals $X,Y,Z$ with two spin directions are described, through second order in $\mathbf k$, by three energies $\Delta_1,\Delta_2,\Delta_3$ and seven constants $A_1,\dots,A_7$. If the quadratic constants are taken from a cubic crystal viewed along $[111]$, and the terms that hexagonal symmetry forbids are removed, then

$$A_1-A_2=-A_3=2A_4,\qquad A_3+4A_5=\sqrt2\,A_6,\qquad A_7=0 .$$

The removal is a necessary part of the statement. A rotated cubic Hamiltonian has threefold symmetry about $[111]$, whereas wurtzite has the point group $C_{6v}$. The relations therefore belong to a model, the quasi-cubic model, and are not symmetry identities of wurtzite.

**Conventions.** Energies are electron energies, so a hole band curves downwards. The $z$ axis is the $c$ axis, $\kappa=\hbar^2/2m_0$, $k_\pm=k_x\pm ik_y$ and $k_\perp^2=k_x^2+k_y^2$. The constants $A_1$ to $A_6$ are pure numbers multiplying $\kappa$, and $A_7$ is an energy times a length. The orbitals transform like $x,y,z$, and

$$u_+=-\frac{X+iY}{\sqrt2},\qquad u_-=\frac{X-iY}{\sqrt2}.$$

Spin-orbit coupling is kept at $\mathbf k=0$ and its dependence on $\mathbf k$ is neglected.

### The terms that symmetry allows

Without spin, time reversal is complex conjugation, and $X,Y,Z$ are real. Hence $H(-\mathbf k)=H(\mathbf k)^*$ in this basis. Since $H$ is Hermitian, even powers of $\mathbf k$ multiply real symmetric matrices and odd powers multiply imaginary antisymmetric ones. The latter are combinations of the orbital angular momentum matrices $(L_a)_{bc}=-i\epsilon_{abc}$.

Give $u_+$, $Z$, $u_-$ the axial charges $1,0,-1$, and give $k_+$, $k_z$, $k_-$ the same charges. A bra carries minus the charge of its ket. A rotation by $60^\circ$ about $z$ multiplies a term of total charge $q$ by a phase of magnitude $60^\circ\times q$, so $q$ must be a multiple of 6. A quadratic term has $|q|\le4$: at most 2 from the orbitals and 2 from $\mathbf k$. Only $q=0$ survives.

The term $|u_-\rangle\langle u_+|$ has charge $-2$ and needs $k_+^2$. The terms $|Z\rangle\langle u_+|$ and $|u_-\rangle\langle Z|$ have charge $-1$ and need $k_zk_+$ or, at first order, $k_+$. Diagonal terms contain $k_z^2$ and $k_\perp^2$.

The mirror $y\to-y$ takes $u_+$ to $-u_-$ and $k_+$ to $k_-$. It has three consequences.

- The diagonal elements of $u_+$ and $u_-$ are equal. This also removes a diagonal term linear in $k_z$, because time reversal exchanges these two elements while reversing $k_z$. For $Z$, time reversal alone removes it.
- If $\langle u_-|H|u_+\rangle=c\,k_+^2$, the mirror gives $\langle u_+|H|u_-\rangle=c\,k_-^2$. Hermiticity gives $c^*k_-^2$, so $c$ is real.
- If $\langle Z|H|u_+\rangle=f(k_z)k_+$, the mirror gives $\langle Z|H|u_-\rangle=-f(k_z)k_-$. Time reversal also takes $u_+$ to $-u_-$, so $\langle Z|H(-\mathbf k)|u_+\rangle=-\langle Z|H(\mathbf k)|u_-\rangle^*$. This reads $-f(-k_z)k_+=f(k_z)^*k_+$. The part of $f$ linear in $k_z$ is real and the constant part is imaginary.

The off-diagonal elements can therefore be named

$$\langle u_-|H|u_+\rangle=-\kappa A_5k_+^2,\qquad \langle Z|H|u_+\rangle=-(\kappa A_6k_z+iA_7)k_+,$$

$$\langle u_-|H|Z\rangle=(\kappa A_6k_z-iA_7)k_+ .$$

The last one is the Hermitian conjugate of $\langle Z|H|u_-\rangle=-f k_-$. The diagonal elements are

$$\lambda=\kappa(A_1k_z^2+A_2k_\perp^2)\ \text{ for } Z,\qquad \lambda+\theta,\quad \theta=\kappa(A_3k_z^2+A_4k_\perp^2)\ \text{ for } u_\pm .$$

There are six quadratic constants and one linear constant.

At $\mathbf k=0$ the crystal field separates $u_\pm$ from $Z$ by $\Delta_1L_z^2$. Spin-orbit terms must be even under time reversal, so they pair $L_a$ with a Pauli matrix $\sigma_b$. Zero axial charge leaves $L_z\sigma_z$, $L_+\sigma_-$ and $L_-\sigma_+$, with $L_\pm=L_x\pm iL_y$ and $\sigma_\pm=(\sigma_x\pm i\sigma_y)/2$. The mirror exchanges the last two, so their coefficients are equal and real. Because $L_+\sigma_-+L_-\sigma_+=L_x\sigma_x+L_y\sigma_y$,

$$H_0=\Delta_1L_z^2+\Delta_2L_z\sigma_z+\Delta_3(L_x\sigma_x+L_y\sigma_y).$$

From $L_+u_-=\sqrt2\,Z$ and $L_+Z=\sqrt2\,u_+$, the last term connects $u_-\!\uparrow$ with $Z\!\downarrow$ and $Z\!\uparrow$ with $u_+\!\downarrow$, each with strength $s=\sqrt2\Delta_3$.

In the order $u_+\!\uparrow,\ u_-\!\uparrow,\ Z\!\uparrow,\ u_-\!\downarrow,\ u_+\!\downarrow,\ Z\!\downarrow$ the six-band Hamiltonian is

$$H=\begin{pmatrix}
F&-K^*&-h^*&0&0&0\\
-K&G&w&0&0&s\\
-h&w^*&\lambda&0&s&0\\
0&0&0&F&-K&w\\
0&0&s&-K^*&G&-h^*\\
0&s&0&w^*&-h&\lambda
\end{pmatrix},$$

$$F=\Delta_1+\Delta_2+\lambda+\theta,\quad G=\Delta_1-\Delta_2+\lambda+\theta,\quad K=\kappa A_5k_+^2,$$

$$h=(\kappa A_6k_z+iA_7)k_+,\qquad w=(\kappa A_6k_z-iA_7)k_+ .$$

For comparison with a cubic crystal the quadratic part is needed in the basis $X,Y,Z$. With $a,b$ running over $x,y$,

$$\begin{aligned}
H_{zz}/\kappa&=A_1k_z^2+A_2k_\perp^2,\qquad H_{za}/\kappa=\sqrt2A_6k_zk_a,\\
H_{ab}/\kappa&=\delta_{ab}\big[(A_1+A_3)k_z^2+(A_2+A_4)k_\perp^2\big]+2A_5\big(k_ak_b-\tfrac12\delta_{ab}k_\perp^2\big).
\end{aligned}\tag{1}$$

Two projections confirm the signs:

$$\langle u_-|H|u_+\rangle=-\tfrac12(H_{xx}-H_{yy}+2iH_{xy})=-\kappa A_5k_+^2,$$

$$\langle Z|H|u_+\rangle=-\frac{H_{zx}+iH_{zy}}{\sqrt2}=-\kappa A_6k_zk_+ .$$

The sign of $A_6$ depends on the phase of $Z$: replacing $Z$ by $-Z$ reverses $A_6$, $A_7$ and $\Delta_3$. The convention here makes $\Delta_2=\Delta_3$ in the cubic case.

### The cubic parent

Let $i,j$ label the cube axes of a zincblende crystal. The twofold rotations about these axes allow $H_{ii}$ to contain squares $k_j^2$, and $H_{ij}$ with $i\ne j$ to contain $k_ik_j$. The threefold axes and the diagonal mirrors then leave three constants:

$$H_{ii}/\kappa=Lk_i^2+M(k^2-k_i^2),\qquad H_{ij}/\kappa=Nk_ik_j\quad(i\ne j).$$

Here $L$ without an index is a number. With $C=L-M-N$, both lines combine into

$$H_{ij}/\kappa=Mk^2\delta_{ij}+Nk_ik_j+C\delta_{ij}k_i^2 .\tag{2}$$

A linear term would be a sum of products $k_iL_j$. The twofold rotations leave $k_iL_i$, and the mirror $x\leftrightarrow y$ sends $k_zL_z$ to $-k_zL_z$, because $L$ is an axial vector. The threefold axes carry this to the other two products. So $A_7=0$ in the cubic parent.

The Luttinger parameters are defined by the heavy- and light-hole curvatures when $\kappa k^2$ is small compared with the spin-orbit splitting. For $\mathbf k$ along $[001]$, the heavy hole is made of orbitals transverse to $\mathbf k$, and the light hole has weight $2/3$ on the longitudinal orbital and $1/3$ on transverse ones. Thus

$$M=-(\gamma_1-2\gamma_2),\qquad \tfrac13(2L+M)=-(\gamma_1+2\gamma_2)\ \Rightarrow\ L=-(\gamma_1+4\gamma_2).$$

For $\mathbf k$ along $[111]$, $k_i^2=k^2/3$, and a transverse orbital has the coefficient $M+C/3$. Its heavy-hole value is $-(\gamma_1-2\gamma_3)$. Since $L-M=-6\gamma_2$,

$$-\gamma_1+2\gamma_2+\tfrac13(-6\gamma_2-N)=-\gamma_1+2\gamma_3\ \Rightarrow\ N=-6\gamma_3,\qquad C=6(\gamma_3-\gamma_2).$$

### Rotation

Take the right-handed axes $x\parallel[11\bar2]$, $y\parallel[\bar110]$, $z\parallel[111]$. In these axes the three cube directions are

$$\mathbf e_1=\Big(\tfrac1{\sqrt6},-\tfrac1{\sqrt2},\tfrac1{\sqrt3}\Big),\quad
\mathbf e_2=\Big(\tfrac1{\sqrt6},\tfrac1{\sqrt2},\tfrac1{\sqrt3}\Big),\quad
\mathbf e_3=\Big(-\tfrac2{\sqrt6},0,\tfrac1{\sqrt3}\Big).$$

The first two terms of (2) keep their form under rotation. The third becomes $C\,T_{abcd}k_ck_d$, summed over $c,d$, with

$$T_{abcd}=\sum_{i=1}^3e_{ia}e_{ib}e_{ic}e_{id}.$$

Direct summation gives

$$\begin{aligned}
T_{zzzz}&=3\cdot\tfrac19=\tfrac13, & T_{zzxx}&=\tfrac13\big(\tfrac16+\tfrac16+\tfrac46\big)=\tfrac13, & T_{zzyy}&=\tfrac13\big(\tfrac12+\tfrac12\big)=\tfrac13,\\
T_{xxxx}&=\tfrac{1+1+16}{36}=\tfrac12, & T_{yyyy}&=\tfrac14+\tfrac14=\tfrac12, & T_{xxyy}&=2\cdot\tfrac16\cdot\tfrac12=\tfrac16,
\end{aligned}$$

$$T_{zxxx}=\frac1{\sqrt3}\,\frac{1+1-8}{6\sqrt6}=-\frac{\sqrt2}6,\qquad T_{zxyy}=\frac1{\sqrt3}\,\frac1{\sqrt6}\Big(\frac12+\frac12\Big)=\frac{\sqrt2}6 .$$

Components with an odd number of $y$ indices cancel between $\mathbf e_1$ and $\mathbf e_2$, and $T_{zzzx}$ vanishes because the $x$ components sum to zero. Setting the last pair aside for the moment, and using $\tfrac12k_x^2+\tfrac16k_y^2=\tfrac16k_\perp^2+\tfrac13k_x^2$, one finds

$$\begin{aligned}
H_{zz}/\kappa&=(M+N+\tfrac C3)k_z^2+(M+\tfrac C3)k_\perp^2,\qquad H_{za}/\kappa=(N+\tfrac{2C}3)k_zk_a,\\
H_{ab}/\kappa&=\delta_{ab}\big[(M+\tfrac C3)k_z^2+(M+\tfrac C6)k_\perp^2\big]+(N+\tfrac C3)k_ak_b .
\end{aligned}$$

Write $k_ak_b=(k_ak_b-\frac12\delta_{ab}k_\perp^2)+\frac12\delta_{ab}k_\perp^2$. The isotropic in-plane coefficient becomes $M+\frac C6+\frac N2+\frac C6=M+\frac N2+\frac C3$. Comparison with (1) yields

$$\begin{aligned}
A_1&=M+N+\tfrac C3=-(\gamma_1+4\gamma_3), & A_2&=M+\tfrac C3=-(\gamma_1-2\gamma_3),\\
A_3&=-N=6\gamma_3, & A_4&=\tfrac N2=-3\gamma_3,\\
A_5&=\tfrac12(N+\tfrac C3)=-(\gamma_2+2\gamma_3), & A_6&=\tfrac1{\sqrt2}(N+\tfrac{2C}3)=-\sqrt2(2\gamma_2+\gamma_3).
\end{aligned}\tag{3}$$

Therefore $A_1-A_2=N=-A_3=2A_4$, and $A_3+4A_5=-N+2N+\frac{2C}3=\sqrt2A_6$.

### The part that has to be removed

The two components set aside contribute, with $g=\gamma_3-\gamma_2$ and $C\sqrt2/6=\sqrt2g$,

$$R_{xx}=-R_{yy}=-2\sqrt2g\,k_xk_z,\quad R_{xy}=2\sqrt2g\,k_yk_z,\quad R_{zx}=-\sqrt2g(k_x^2-k_y^2),\quad R_{zy}=2\sqrt2g\,k_xk_y .$$

Projection as before gives

$$\langle u_-|R|u_+\rangle=2\sqrt2\,g\,k_zk_-,\qquad \langle Z|R|u_+\rangle=g\,k_-^2 .$$

Both terms have axial charge $-3$. A threefold axis permits them and a sixfold axis does not. Turning the crystal by $180^\circ$ about $z$ reverses their sign, so the average over the crystal and its turned twin is the wurtzite form with (3). The motivation is structural: successive bilayers in wurtzite are related by such a turn. That the surviving coefficients keep their cubic values is the assumption of the model.

For the round parameters $\gamma_1=2.5$, $\gamma_2=0.7$, $\gamma_3=1.0$, equation (3) gives $A_1=-6.5$, $A_2=-0.5$, $A_3=6.0$, $A_4=-3.0$, $A_5=-2.7$, $A_6=-3.394$. The first chain reads $-6.0=-6.0=-6.0$, and the second relation reads $6.0-10.8=-4.8=\sqrt2A_6$.

The discarded terms are not negligible in this example. Take $\Delta_1=20$ meV, $\Delta_2=\Delta_3=5$ meV, and $k=0.05$ Å$^{-1}$ at $45^\circ$ from the $c$ axis. The highest level of the wurtzite form is at 15.9 meV for azimuths $0^\circ$ and $60^\circ$. With $R$ restored it is at 19.4 meV and 12.7 meV. A $60^\circ$ turn multiplies a term of charge $\pm3$ by $-1$, so the two azimuths correspond to opposite signs of $R$. The shifts, $+3.6$ and $-3.2$ meV relative to the wurtzite form, differ in size because the part even in $R$ does not change sign.

## Second derivation: tensor rank, then bands and a comparison

**Carried over.** The constants $A_1$ to $A_6$ multiply $\kappa=\hbar^2/2m_0$ in the orbital matrix

$$\begin{aligned}
H_{zz}/\kappa&=A_1k_z^2+A_2k_\perp^2,\qquad H_{za}/\kappa=\sqrt2A_6k_zk_a,\\
H_{ab}/\kappa&=\delta_{ab}\big[(A_1+A_3)k_z^2+(A_2+A_4)k_\perp^2\big]+2A_5\big(k_ak_b-\tfrac12\delta_{ab}k_\perp^2\big),
\end{aligned}$$

where $a,b$ are $x$ or $y$ and $z$ is the $c$ axis. The linear constant $A_7$ enters $\langle Z|H|u_+\rangle$ and $\langle u_-|H|Z\rangle$ as $-iA_7k_+$ in each, with $u_\pm=\mp(X\pm iY)/\sqrt2$. The crystal field is $\Delta_1$, and the spin-orbit constants are $\Delta_2,\Delta_3$. The cubic parent has, on its cube axes,

$$H_{ij}/\kappa=Mk^2\delta_{ij}+Nk_ik_j+C\delta_{ij}k_i^2,$$

with $M=-(\gamma_1-2\gamma_2)$, $N=-6\gamma_3$, $C=6(\gamma_3-\gamma_2)$. Axial charge counts the phase acquired in a rotation about $z$, and wurtzite allows charge zero at this order.

The second derivation does not rotate the matrix. It sorts the terms by how they depend on a preferred axis.

Rotating the cubic Hamiltonian to $[111]$ and averaging over the twin has given the quasi-cubic relations and the values of $A_1$ to $A_6$ in terms of the Luttinger parameters. What remains is to derive the relations again by tensor rank, to work out the band edges, masses and effect of $A_7$, and to compare what the two derivations assume.
